# Diffusivity of an overdamped adatom in a cosine potential

## A barrier that slows less than its Boltzmann factor

Take a nitrogen adatom moving under a thin metallic indium film on GaN(0001) at 850 K. Model it by a line of wells 0.32 nm apart, separated by barriers of 0.50 eV. The thermal energy is \(kT=0.07325\) eV, so the Boltzmann factor of the barrier is \(e^{-0.50/0.07325}\approx 1.1\times10^{-3}\). One might expect diffusion to be slowed about 900 times relative to a flat surface with the same friction. The model gives a reduction of 47 times: \(D/D_0=0.0213\). The missing factor of about 20 follows from a formula that holds for any barrier height,
\[
D=\frac{D_0}{I_0(A/kT)^2},
\]
where \(A\) is the amplitude of the potential, half the barrier, and \(I_0\) is the modified Bessel function of order zero.

## The model

The potential energy is
\[
V(x)=A\cos\frac{2\pi x}{a},\qquad A>0 .
\]
Its maxima lie at \(x=0,\pm a,\dots\) and its minima halfway between. The barrier is \(E_b=V(0)-V(a/2)=2A\).

Friction is assumed strong enough for the velocity to lose its memory before the adatom has moved appreciably. Inertia then drops out, and the force balance is
\[
dx=-\frac{V'(x)}{\zeta}\,dt+\sqrt{2D_0}\,dW,\qquad D_0=\frac{kT}{\zeta}. \tag{1}
\]
Here \(\zeta\) is a uniform friction coefficient and \(dW\) is a Gaussian increment of mean zero and variance \(dt\), independent of the past. With \(V=0\), (1) gives \(\langle\Delta x^2\rangle=2D_0t\), so \(D_0\) is the free diffusivity. There is no bias force, and other adatoms are ignored.

The probability density \(P(x,t)\) belonging to (1) obeys
\[
\frac{\partial P}{\partial t}=\frac{\partial}{\partial x}\left[D_0\left(\frac{\partial P}{\partial x}+\frac{V'}{kT}P\right)\right]. \tag{2}
\]
The bracket vanishes for \(P\propto e^{-V/kT}\). This is why \(D_0\) and \(\zeta\) must be related by \(D_0=kT/\zeta\). Write \(\langle f\rangle_c=\frac1a\int_0^a f\,dx\) for the plain average over a cell. The equilibrium density of the position within a cell is then
\[
\rho(x)=\frac{e^{-V(x)/kT}}{a\,\langle e^{-V/kT}\rangle_c}.
\]
The quantity sought is \(D=\lim_{t\to\infty}\langle[x(t)-x(0)]^2\rangle/2t\).

## A coordinate without drift

The force in (1) makes successive displacements correlated: an adatom that climbs a flank tends to slide back. A change of coordinate \(u(x)\) removes this drift. To first order in \(dt\) the second-order term of the Taylor expansion must be kept, because \((dx)^2\) contributes \(2D_0\,dt\):
\[
du=u'\,dx+\tfrac12u''\,(dx)^2
=\left[-\frac{V'}{\zeta}u'+D_0u''\right]dt+\sqrt{2D_0}\,u'\,dW .
\]
Since \(1/\zeta=D_0/kT\), the drift is \(D_0\,[u''-(V'/kT)u']\). It vanishes if \(u'=C\,e^{V/kT}\). Choose \(u(0)=0\), and fix \(C\) by requiring one cell to keep its length, \(u(a)=a\):
\[
u'(x)=\frac{e^{V(x)/kT}}{\langle e^{V/kT}\rangle_c}. \tag{3}
\]
The new coordinate stretches the barrier tops and compresses the wells. What remains is \(du=\sqrt{2D_0}\,u'(x)\,dW\), hence
\[
\Delta u=\sqrt{2D_0}\int_0^t u'(x(s))\,dW(s).
\]
In the square of this integral, products of increments at different times average to zero, because the later \(dW\) is independent of everything before it. The equal-time terms give \(ds\):
\[
\langle\Delta u^2\rangle=2D_0\int_0^t\langle u'(x(s))^2\rangle\,ds .
\]
If the adatom starts in equilibrium within its cell, it remains so, and the integrand is constant. With (3),
\[
\langle u'^2\rangle_\rho=\frac{1}{\langle e^{V/kT}\rangle_c^2}\,
\frac{\langle e^{2V/kT}e^{-V/kT}\rangle_c}{\langle e^{-V/kT}\rangle_c}
=\frac{1}{\langle e^{V/kT}\rangle_c\,\langle e^{-V/kT}\rangle_c}. \tag{4}
\]
Thus \(\langle\Delta u^2\rangle=2Dt\) at all times, with \(D=D_0\langle u'^2\rangle_\rho\).

A simulation of (1) shows the difference between the two coordinates. It used \(A/kT=1.5\), units in which \(a=2\pi\) and \(D_0=1\), 20000 walkers in equilibrium, a time step of 0.005 and a duration of 20. Walkers that started on the right flank of a barrier moved on average by \(0.536\pm0.039\) in \(x\), down into the well. Their mean shift in \(u\) was \(-0.033\pm0.038\), compatible with zero. The variance of \(u\) over all walkers gave \(D/D_0=0.3775\pm0.0052\). The formula gives 0.3688, which is 1.7 standard errors lower.

## Back to the position

Let \(p(x)=u(x)-x\). Since \(u(x+a)=u(x)+a\), \(p\) is periodic and therefore bounded. For the cosine the bound is simple. The potential is symmetric about \(a/2\), so \(u(a/2)=a/2\). For \(0\le x\le a/2\), both \(x\) and \(u\) lie between 0 and \(a/2\). They cannot sit at opposite ends, because \(u\) rises steadily from 0 to \(a/2\). Hence \(|p|<a/2\) there, and by symmetry in the other half of the cell. Call the largest value \(\delta\).

From \(\Delta x=\Delta u-\Delta p\) with \(|\Delta p|\le2\delta\), the triangle inequality for root-mean-square values gives
\[
\left|\sqrt{\langle\Delta x^2\rangle}-\sqrt{2Dt}\right|\le2\delta<a . \tag{5}
\]
Dividing by \(\sqrt{2t}\) and letting \(t\to\infty\) shows that \(x\) and \(u\) have the same diffusivity. A different starting point changes nothing in the limit: the position within the cell relaxes to \(\rho\), and the time average of \(\langle u'^2\rangle\) tends to (4). Therefore, for any smooth periodic potential with uniform friction,
\[
D=\frac{D_0}{\langle e^{V/kT}\rangle_c\,\langle e^{-V/kT}\rangle_c}. \tag{6}
\]
The first average is weighted towards the barrier tops, the second towards the wells.

## The Bessel function

Set \(z=A/kT\) and \(\theta=2\pi x/a\). The first average is the integral that defines \(I_0\):
\[
\langle e^{V/kT}\rangle_c=\frac1{2\pi}\int_0^{2\pi}e^{z\cos\theta}\,d\theta=I_0(z).
\]
In the second, \(-\cos\theta=\cos(\theta+\pi)\), and shifting the variable by half a period does not change an integral over a full period. It also equals \(I_0(z)\). Equation (6) becomes
\[
\boxed{\,D=\frac{D_0}{I_0(z)^2},\qquad z=\frac{A}{kT}=\frac{E_b}{2kT}\,} \tag{7}
\]

An independent test uses (2) directly. A density modulation of long wavelength \(2\pi/q\) decays at the rate \(Dq^2\). Diagonalizing the operator in (2) gave \(D/D_0=0.623861\) at \(z=1\) and 0.001348 at \(z=5\); formula (7) gives 0.623860 and 0.001348.

## Low barriers

For small \(z\), expand the exponential. The average of \(\cos\theta\) is zero and that of \(\cos^2\theta\) is \(\tfrac12\), so \(I_0=1+z^2/4+\dots\) and
\[
\frac{D}{D_0}\approx1-\frac{z^2}{2}.
\]
There is no linear term, since \(A\to-A\) only shifts the potential by half a period. At \(z=0.5\), where the barrier equals \(kT\), this gives 0.875; the full formula gives 0.884.

## High barriers and hopping

For large \(z\) the integral for \(I_0\) comes from small \(\theta\), where \(\cos\theta\approx1-\theta^2/2+\theta^4/24\):
\[
I_0\approx\frac{e^z}{2\pi}\int_{-\infty}^{\infty}e^{-z\theta^2/2}\left(1+\frac{z\theta^4}{24}\right)d\theta
=\frac{e^z}{\sqrt{2\pi z}}\left(1+\frac1{8z}\right).
\]
The Gaussian average \(\langle\theta^4\rangle=3/z^2\) was used. Squaring and inverting,
\[
\frac{D}{D_0}\approx2\pi z\,e^{-2z}\left(1-\frac1{4z}\right). \tag{8}
\]

The leading term is a hopping law. To see this, let an adatom in equilibrium in one well escape over one barrier, and remove it on the far side. The steady current \(J=-D_0e^{-V/kT}\,\frac{d}{dx}(Pe^{V/kT})\) is constant across the barrier. Multiply by \(e^{V/kT}\) and integrate from the well to the far side, where \(P=0\):
\[
J\int_{\rm top}e^{V/kT}dx=D_0\,\bigl(Pe^{V/kT}\bigr)_{\rm well}=\frac{D_0}{\int_{\rm well}e^{-V/kT}dx}
\]
for one adatom in the well. Near the top and near the bottom the curvature has the same magnitude, \(|V''|=A(2\pi/a)^2\). Each integral is therefore \(e^{A/kT}w\), with
\[
w=\sqrt{\frac{2\pi kT}{|V''|}}=\frac{a}{\sqrt{2\pi z}} .
\]
The escape rate over one barrier is \(k_h=D_0e^{-E_b/kT}/w^2\), which is Kramers' rate for strong friction. With hops to both sides, \(\langle\Delta x^2\rangle=2k_ha^2t\), so \(D=k_ha^2=2\pi z\,e^{-2z}D_0\), as in (8).

This accounts for the opening number. The length that sets the attempt rate is not the period \(a\) but the thermal width \(w\) of the well bottom and of the barrier top. The gain is \((a/w)^2=2\pi z\), which is 21 for \(z=3.413\). The Kramers value of \(D\) exceeds (7) by 9.5% here. The first correction, \(1/4z\), accounts for 7.3%, and higher terms for the rest.

## The slope of an Arrhenius plot

Let \(\beta=1/kT\), and hold \(\zeta\) and \(A\) fixed. Then \(\ln D=-\ln\beta-\ln\zeta-2\ln I_0(\beta A)\). Differentiating under the integral gives \(I_0'=I_1\), with \(I_1(z)=\frac1{2\pi}\int_0^{2\pi}\cos\theta\,e^{z\cos\theta}d\theta\). The apparent activation energy is
\[
E_{\rm app}=-\frac{d\ln D}{d\beta}=kT+2A\,\frac{I_1(z)}{I_0(z)} . \tag{9}
\]
For high barriers, \(\ln I_0\approx z-\tfrac12\ln(2\pi z)+1/(8z)\), so \(I_1/I_0\approx1-1/(2z)-1/(8z^2)\). With \(2A=2z\,kT\), the second term turns into \(-kT\) and cancels the first term of (9):
\[
E_{\rm app}\approx E_b-\frac{kT}{4z}.
\]
In the example, \(E_{\rm app}=0.0733+0.50\times5.7375/6.8595=0.4915\) eV. The slope underestimates the barrier by less than 0.01 eV, provided the friction does not vary with temperature. If it does, \(d\ln\zeta/d\beta\) is added to (9). This matters under a liquid-like film, where \(D_0\) may itself be thermally activated. If \(D_0\) followed an Arrhenius law with 0.10 eV, for instance, the slope would be 0.518 eV, above the barrier.

## Friction that varies along the path

An adatom may be damped more strongly at the barrier top than in the well. Let \(D_0\) in (2) be replaced by \(D_l(x)=kT/\zeta(x)\), keeping its place between the derivatives. Expanding (2) shows that the drift of \(x\) is now \(-D_lV'/kT+D_l'\), and the drift of \(u\) is
\[
D_lu''+D_l'u'-\frac{D_lV'}{kT}u'=(D_lu')'-\frac{V'}{kT}(D_lu').
\]
It vanishes for \(D_lu'=C\,e^{V/kT}\), and \(u(a)=a\) gives \(C=1/\langle e^{V/kT}/D_l\rangle_c\). The variance now grows at the rate \(2\langle D_lu'^2\rangle_\rho\), so
\[
D=C^2\,\frac{\langle e^{V/kT}/D_l\rangle_c}{\langle e^{-V/kT}\rangle_c}
=\frac{1}{\langle e^{V/kT}/D_l\rangle_c\,\langle e^{-V/kT}\rangle_c}.
\]
For \(\zeta(x)=\zeta\,(1+\varepsilon\cos\theta)\), the first average is \((I_0+\varepsilon I_1)/D_0\), and
\[
D=\frac{D_0}{I_0(I_0+\varepsilon I_1)} . \tag{10}
\]
Friction enters with the weight \(e^{V/kT}\), so for a high barrier its value at the top is what counts. With \(\varepsilon=0.3\) and the example's \(z\), \(D\) falls to \(6.8595/(6.8595+0.3\times5.7375)=0.80\) of its value for uniform friction. The decay of density waves, computed for these same values, agreed with (10) to within one part in \(10^4\).

## The example in numbers

The inputs are \(E_b=0.50\) eV, \(a=0.32\) nm, \(T=850\) K and \(D_0=5\times10^{-5}\) cm²/s. Then
\[
z=\frac{0.25}{0.07325}=3.413,\qquad I_0(z)=6.860,
\]
\[
D=\frac{5\times10^{-5}}{6.860^2}=1.06\times10^{-6}\ \text{cm}^2/\text{s}=1.06\times10^{-10}\ \text{m}^2/\text{s}.
\]
A random walk with steps of length \(a\) has this diffusivity if its total hop rate is \(2D/a^2=2.1\times10^9\) s\(^{-1}\). The rms displacement reaches 50 nm, a plausible terrace width, after
\[
t=\frac{(5\times10^{-6}\ \text{cm})^2}{2\times1.06\times10^{-6}\ \text{cm}^2/\text{s}}\approx12\ \mu\text{s}.
\]
This assumes that no step or other atom captures the adatom on the way. Here \(\delta=0.094\) nm, so by (5) the rms displacement at that time differs from 50 nm by at most 0.19 nm, or 0.4%. The long-time limit has been reached for this purpose.

## How far the model holds for the real surface

The inputs are rough typical values. The period is close to the GaN surface lattice constant, the barrier is of the size calculated for nitrogen beneath indium, and \(D_0\) is of the order of diffusivities in liquid metals. The film matters to the physics, because it is what makes strong damping plausible. For a nitrogen mass \(m=14.007\) u, the chosen \(D_0\) implies a friction rate \(\zeta/m=kT/(mD_0)=1.0\times10^{14}\) s\(^{-1}\). This is 3.9 times the angular frequency of vibration in the well, \(2.6\times10^{13}\) s\(^{-1}\). On a bare surface, without such a liquid, (7) should not be used unless strong damping has been established.

The following factors on \(D\) were computed one at a time, with the other inputs held fixed.

- **Inertia:** 0.95, from the equation for the joint density of position and velocity.
- **Quantum motion:** 1.00, for a harmonic well and a parabolic barrier without friction.
- **Barrier error:** 0.56 if the barrier is 0.05 eV higher, 1.76 if it is 0.05 eV lower.
- **Second dimension:** 2.25, for a hexagonal model potential with the same barrier, hop length and friction.

The last factor is the largest, and a high-barrier estimate explains its size. The potential is \(-U\) times the sum of three cosines, whose wave vectors have length \(G=4\pi/(\sqrt3a)\) and lie at 120° to each other; its barrier is \(4U\). In units of \(UG^2\), the curvatures are \(\tfrac32\) in both directions at the minimum, and \(-\tfrac32\) along and \(+\tfrac12\) across the path at the saddle. The escape argument above now carries one more Gaussian width across the path: in the numerator for the saddle, in the denominator for the well. This multiplies the one-way rate by \(\sqrt{(3/2)/(1/2)}=\sqrt3\), because the pass is wider than the well. The curvature along the path is \(\tfrac32UG^2=2\pi^2E_b/a^2\), the same as on the line, so nothing else in the rate changes. Six neighbours in two dimensions give \(D=6k_ha^2/4\), against \(k_ha^2\) on the line. The product is \(1.5\sqrt3=2.6\). The computed 2.25 is for the finite barrier of the example, where the estimate is rough: the maxima of the potential lie only \(U/2=0.06\) eV above the saddle, less than \(kT\), so the profile across the pass is far from Gaussian. The factor does not rise steadily to 2.6; it is 2.6 at \(E_b/kT=12\) and 2.7 at \(E_b/kT=18\) to 24.

The real potential is neither a line nor this hexagonal model. Together with the uncertain barrier, this leaves \(D\) known to within a factor of a few at best. The factors above also assume friction without memory, which is doubtful here. The friction rate of \(1.0\times10^{14}\) s\(^{-1}\) is about seven times the Debye frequency of solid indium, \(1.4\times10^{13}\) rad/s for a Debye temperature of 108 K and only a rough scale for a liquid-like film, so the film cannot respond instantly to the adatom. In a high-barrier estimate with exponentially decaying memory and the same total friction, a memory time of 0.07 ps raises the hopping rate to about 1.4 times its memoryless value \(k_h\); without the high-barrier approximation, \(D\) is about 1.3 times the value from (7). The estimate assumes thermal equilibrium in the well and cannot be extended to much longer memory: as the memory time grows, \(D\) passes through a maximum and then falls. It is about 1.9, 2.2 and 1.7 times the value from (7) at 0.15, 0.3 and 0.6 ps, and drops below (7) at a few picoseconds. The atomic structure of the film and capture by steps or other atoms are not included either. The numerical output that follows lists the main values for the memoryless model.

## Computed results

```
D/D0: z, formula, density-wave decay
  0.5  0.884176  0.884177
  1.0  0.623860  0.623861
  2.0  0.192437  0.192437
  5.0  0.001348  0.001348
Simulation, z = 1.5, 20000 walkers
  D/D0 from u: 0.3775 +- 0.0052
  D/D0 formula: 0.3688
  right-flank mean shift of x: 0.536 +- 0.039 rad
  right-flank mean shift of u: -0.033 +- 0.038 rad
Example: N under In film on GaN(0001)
  barrier 2A = 0.50 eV, A = 0.25 eV
  period a = 0.32 nm, T = 850 K
  D0 = 5.0e-05 cm2/s
  kT = 0.07325 eV, z = A/kT = 3.4131
  I0(z) = 6.8595, I1(z) = 5.7375
  D/D0 = 0.02125
  D = 1.063e-06 cm2/s = 1.063e-10 m2/s
  equivalent total hop rate 2D/a^2 = 2.075e+09 1/s
  terrace = 50 nm, L^2/(2D) = 1.176e-05 s
  largest |u - x| = 0.0942 nm
  Kramers D = 1.163e-06 cm2/s
  Kramers D / D = 1.0948
  Arrhenius slope = 0.4915 eV
Neglected effects, as factors on D
  N mass = 14.007 u, friction rate = 1.009e+14 1/s
  well frequency = 2.577e+13 rad/s
  friction rate / well frequency = 3.916
  inertia (Klein-Kramers): 0.9505
  hbar omega/kT = 0.2315
  quantum motion, no friction: 1.0045
  friction +-30 %, high at top: 0.7994
  hexagonal surface, same barrier: 2.2549
  barrier higher by 0.05 eV: 0.5616
  barrier lower by 0.05 eV: 1.7577
```
